# Copper ion insertion into a low-k dielectric: a Born estimate: a program that tests the result

```python
"""Copper insertion into a low-k dielectric: Born continuum estimate.
Result under test:
  E_ins = E_coh + I - W - B*(1 - 1/k),  B = e^2/(8 pi eps0 a)
E_coh: cohesive energy, I: first ionization energy, W: work function,
a: Born radius, k: relative permittivity. The electron ends at the Fermi
level of the copper electrode. Energies in eV, lengths in nm.
C = e^2/(4 pi eps0) in eV nm. Field 1 V/nm = 10 MV/cm.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gammaln

C = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9
E_coh, I_ion, W, a, k = 3.49, 7.73, 4.65, 0.077, 2.5
film, field_MV, T, sites = 20.0, 1.0, 400.0, 1e22
field = field_MV / 10
kT = sc.k * T / sc.e
B = C / (2 * a)
cost = E_coh + I_ion - W


def insertion(radius=a, perm=k):
    return cost - C / (2 * radius) * (1 - 1 / perm)


def shell_insertion(k_shell, b):
    gain = (1 - 1 / k_shell) * (1 / a - 1 / b) + (1 - 1 / k) / b
    return cost - C / 2 * gain


def radial_poisson(perm_of_r, cells=20000):
    """Finite-volume potential of a unit charge on the sphere r = a.
    The outer boundary, at 1e5 a, is grounded."""
    x = np.linspace(np.log(a), np.log(a * 1e5), cells + 1)
    r = np.exp(x)
    mid = np.exp((x[1:] + x[:-1]) / 2)
    g = perm_of_r(mid) * mid / (x[1] - x[0])
    bands = np.zeros((3, cells))
    bands[1] = g
    bands[1, 1:] += g[:-1]
    bands[0, 1:] = -g[:-1]
    bands[2, :-1] = -g[:-1]
    source = np.zeros(cells)
    source[0] = C
    phi = np.append(solve_banded((1, 1), bands, source), 0.0)
    energy_cells = g * np.diff(phi)**2 / (2 * C)
    return r, mid, phi, energy_cells


E_ins = insertion()
gain = B * (1 - 1 / k)

# Born transfer energy from numerical Poisson solutions.
# Tolerances cover the finite grid and the distant grounded boundary.
_, _, phi_vac, _ = radial_poisson(lambda r: np.ones_like(r))
r, mid, phi_die, cells_die = radial_poisson(lambda r: k * np.ones_like(r))
E_numeric = cost + (phi_die[0] - phi_vac[0]) / 2
assert abs(E_numeric - E_ins) < 1e-3
assert abs(E_numeric - 0.96) < 5e-3

surface_field = C / (k * a**2)
numeric_field = (phi_die[0] - phi_die[1]) / (r[1] - r[0])
assert abs(numeric_field / surface_field - 1) < 2e-3
b_near = 0.3
near_fraction = 1 - a / b_near
numeric_fraction = cells_die[mid < b_near].sum() / cells_die.sum()
assert abs(numeric_fraction - near_fraction) < 2e-3

# Non-uniform permittivity around the ion.
cases = [(4.0, 0.3), (2.1, 0.3), (1.0, 1.0)]
shell_results = []
for ks, b in cases:
    _, _, phi, _ = radial_poisson(lambda r: np.where(r < b, ks, k))
    value = shell_insertion(ks, b)
    assert abs(cost + (phi[0] - phi_vac[0]) / 2 - value) < 3e-3
    shell_results.append(value)

# Thresholds and radius sensitivity.
k_zero = 1 / (1 - cost / B)
k_neutral = 1 / (1 - (I_ion - W) / B)
assert abs(brentq(lambda q: insertion(perm=q), 1.01, 20) - k_zero) < 1e-8
root = brentq(lambda q: insertion(perm=q) - E_coh, 1.01, 20)
assert abs(root - k_neutral) < 1e-8
slope = gain / a
h = 1e-5
difference = (insertion(a + h) - insertion(a - h)) / (2 * h)
assert abs(difference / slope - 1) < 1e-5
dr = 0.005
E_small, E_large = insertion(a - dr), insertion(a + dr)


def image_by_modes(z, L):
    """Image energy between grounded planes from transverse modes."""
    def integrand(q):
        top = np.expm1(-2 * q * z) * np.expm1(-2 * q * (L - z))
        return top / (-np.expm1(-2 * q * L)) - 1
    split = 50 / L
    total = quad(integrand, 0, split, limit=200)[0]
    total += quad(integrand, split, 40 / z, limit=200)[0]
    return C / (2 * k) * total


image_1nm = -C / (4 * k)
image_mid = -C * np.log(2) / (k * film)
assert abs(image_by_modes(1.0, 1000.0) / image_1nm - 1) < 1e-4
assert abs(image_by_modes(film / 2, film) / image_mid - 1) < 1e-6

x_max = np.sqrt(C / (4 * k * field))
lowering = np.sqrt(C * field / k)
peak = minimize_scalar(
    lambda z: -(E_ins + image_by_modes(z, film) - field * z),
    bounds=(0.4, 5.0), method="bounded", options={"xatol": 1e-6})
# The second electrode, absent from the formulas, sets these tolerances.
assert abs(peak.x - x_max) < 5e-3
assert abs(-peak.fun - (E_ins - lowering)) < 1e-3

# Dilute occupation from direct minimization of a lattice free energy.
N_test, ratio = 1e7, 8.0
n = np.arange(1, 10000)
free = n * ratio - (gammaln(N_test + 1) - gammaln(n + 1)
                    - gammaln(N_test - n + 1))
assert abs(n[np.argmin(free)] / (N_test * np.exp(-ratio)) - 1) < 2e-3
density = sites * np.exp(-E_ins / kT)
radius_factor = np.exp((E_ins - E_small) / kT)

# Space-charge potential of a uniform ion density, grounded electrodes.
charge_term = sc.e * density * 1e6 / (sc.epsilon_0 * k)
space_V = charge_term * (film * 1e-9)**2 / 8
m = 199
step = film * 1e-9 / (m + 1)
bands = np.vstack([-np.ones(m), 2 * np.ones(m), -np.ones(m)])
phi_flat = solve_banded((1, 1), bands, np.full(m, charge_term * step**2))
assert abs(phi_flat[m // 2] / space_V - 1) < 1e-6

# Thermal shift when three vibration frequencies are halved.
vib_shift = -3 * kT * np.log(2)


def oscillator_free(quantum):
    levels = np.arange(2000) + 0.5
    return -kT * np.log(np.exp(-levels * quantum / kT).sum())


vib_numeric = 3 * (oscillator_free(0.01) - oscillator_free(0.02))
# The tolerance allows for quantum corrections to the classical limit.
assert abs(vib_numeric - vib_shift) < 3e-3
k_shift = insertion(perm=1.04 * k) - E_ins

print(f"Cohesive energy: {E_coh:.2f} eV")
print(f"Ionization energy: {I_ion:.2f} eV")
print(f"Work function: {W:.2f} eV")
print(f"Born radius: {a:.3f} nm")
print(f"Relative permittivity k: {k:.1f} (no unit)")
print(f"Coulomb constant C: {C:.5f} eV nm")
print(f"Cost before Born transfer: {cost:.2f} eV")
print(f"Ionization minus work function: {I_ion - W:.2f} eV")
print(f"Born energy in vacuum B: {B:.3f} eV")
print(f"Born energy in dielectric B/k: {B / k:.3f} eV")
print(f"Born stabilization: {gain:.3f} eV")
print(f"Insertion energy, formula: {E_ins:.3f} eV")
print(f"Insertion energy, Poisson solution: {E_numeric:.3f} eV")
kj = E_ins * sc.e * sc.N_A / 1000
print(f"Insertion energy converted: {kj:.1f} kJ/mol")
print(f"Neutral minus ion insertion: {E_coh - E_ins:.2f} eV")
print(f"k where ion and neutral cost the same: {k_neutral:.2f}")
print(f"k where insertion energy is zero: {k_zero:.2f}")
print(f"Insertion energy for uniform k=4: {insertion(perm=4):.2f} eV")
print(f"Radius sensitivity: {slope:.1f} eV/nm")
print(f"Radius variation tried: {dr:.3f} nm")
print(f"Insertion energy, smaller radius: {E_small:.2f} eV")
print(f"Insertion energy, larger radius: {E_large:.2f} eV")
print(f"Field at surface of Born sphere: {10 * surface_field:.0f} MV/cm")
print(f"Field-energy fraction within {b_near:.1f} nm: {near_fraction:.3f}")
for (ks, b), value in zip(cases, shell_results):
    print(f"Shell k={ks:.1f} to {b:.1f} nm, insertion: {value:.2f} eV")
print(f"Film thickness: {film:.0f} nm")
print(f"Image energy 1 nm from electrode: {image_1nm:.3f} eV")
print(f"Image energy at mid-film: {image_mid:.3f} eV")
print(f"Applied field: {field_MV:.1f} MV/cm")
print(f"Distance of energy maximum: {x_max:.2f} nm")
print(f"Field lowering of maximum: {lowering:.3f} eV")
print(f"Energy at field-lowered maximum: {E_ins - lowering:.3f} eV")
print(f"Temperature: {T:.0f} K")
print(f"Thermal energy: {kT:.4f} eV")
print(f"Assumed site density: {sites:.1e} cm^-3")
print(f"Dilute Cu+ density without image energy: {density:.1e} cm^-3")
print(f"Density factor for smaller radius: {radius_factor:.1e}")
print(f"Mid-film potential, uniform Cu+ density: {space_V:.1e} V")
print(f"Shift from halved vibration frequencies: {vib_shift:.3f} eV")
print(f"Shift if k rises by 4 percent: {k_shift:.3f} eV")
print("all good")
```

It prints:

```
Cohesive energy: 3.49 eV
Ionization energy: 7.73 eV
Work function: 4.65 eV
Born radius: 0.077 nm
Relative permittivity k: 2.5 (no unit)
Coulomb constant C: 1.43996 eV nm
Cost before Born transfer: 6.57 eV
Ionization minus work function: 3.08 eV
Born energy in vacuum B: 9.350 eV
Born energy in dielectric B/k: 3.740 eV
Born stabilization: 5.610 eV
Insertion energy, formula: 0.960 eV
Insertion energy, Poisson solution: 0.960 eV
Insertion energy converted: 92.6 kJ/mol
Neutral minus ion insertion: 2.53 eV
k where ion and neutral cost the same: 1.49
k where insertion energy is zero: 3.36
Insertion energy for uniform k=4: -0.44 eV
Radius sensitivity: 72.9 eV/nm
Radius variation tried: 0.005 nm
Insertion energy, smaller radius: 0.57 eV
Insertion energy, larger radius: 1.30 eV
Field at surface of Born sphere: 971 MV/cm
Field-energy fraction within 0.3 nm: 0.743
Shell k=4.0 to 0.3 nm, insertion: -0.08 eV
Shell k=2.1 to 0.3 nm, insertion: 1.49 eV
Shell k=1.0 to 1.0 nm, insertion: 6.14 eV
Film thickness: 20 nm
Image energy 1 nm from electrode: -0.144 eV
Image energy at mid-film: -0.020 eV
Applied field: 1.0 MV/cm
Distance of energy maximum: 1.20 nm
Field lowering of maximum: 0.240 eV
Energy at field-lowered maximum: 0.720 eV
Temperature: 400 K
Thermal energy: 0.0345 eV
Assumed site density: 1.0e+22 cm^-3
Dilute Cu+ density without image energy: 8.1e+09 cm^-3
Density factor for smaller radius: 8.1e+04
Mid-film potential, uniform Cu+ density: 2.9e-09 V
Shift from halved vibration frequencies: -0.072 eV
Shift if k rises by 4 percent: -0.144 eV
all good
```
